# Comment on the claim that cooling removes all photodiode dark current: test program

```python
"""Low-temperature floor of the dark current of a reverse-biased photodiode.

Result under test: thermal generation freezes out on cooling, but tunnelling
leaves a finite current as T -> 0.  In a symmetric two-band model
  S = pi sqrt(m_r) Eg^(3/2) / (2 hbar q F)           band-to-band action
  band-to-band rate per area = q F U exp(-S) / (4 pi^3 hbar^2 v)
  midgap surface state: tunnelling rate of each step w = nu exp(-S/2)
Eg gap, m_r reduced mass, F field, v = sqrt(Eg/m_r)/2 band velocity,
U energy window, nu attempt rate (model parameter), V reverse bias.
Gaps are in eV, fields in V/m, rates in electrons per second.
The material parameters are rough values typical of In0.53Ga0.47As.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

q, hbar, m0 = const.e, const.hbar, const.m_e
kB = const.k / q                                  # eV/K
pi = np.pi

GAP0, VARSHNI_A, VARSHNI_B = 0.81, 4.6e-4, 300.0  # eV, eV/K, K
M_E, M_LH, M_HH = 0.041, 0.052, 0.46              # units of m0
M_R = m0 / (1 / M_E + 1 / M_LH)
WIDTH = 0.5e-6                                    # m
DIAMETER = 50e-6                                  # m
AREA = pi * DIAMETER**2 / 4                       # m^2
STATE_DENSITY = 1e9                               # cm^-2, midgap
N_STATES = STATE_DENSITY * 1e4 * pi * DIAMETER * WIDTH
CAPTURE = 1e-7                                    # cm^3/s
ATTEMPT = 1e13                                    # 1/s
BIAS = 5.0                                        # V


def gap(T):
    return GAP0 - VARSHNI_A * T**2 / (T + VARSHNI_B)


def gap_slope(T):
    return -VARSHNI_A * T * (T + 2 * VARSHNI_B) / (T + VARSHNI_B)**2


def field(T, V):
    return (V + gap(T)) / WIDTH


def velocity(Eg):
    return 0.5 * np.sqrt(Eg * q / M_R)


def action(Eg, F):
    return pi * np.sqrt(M_R) * (Eg * q)**1.5 / (2 * hbar * q * F)


def kappa_mid(Eg):
    return 0.5 * Eg * q / (hbar * velocity(Eg))


def band_rate(T, V):
    """Band-to-band electrons per second over the whole area."""
    Eg, F = gap(T), field(T, V)
    window = q * (V - 2 * kB * T * np.log(2))
    flux = q * F * window / (4 * pi**3 * hbar**2 * velocity(Eg))
    return AREA * flux * np.exp(-action(Eg, F))


def band_density(mass, T):
    """Effective density of states in cm^-3."""
    return 2e-6 * (mass * m0 * kB * q * T / (2 * pi * hbar**2))**1.5


def leg_action(depth, Eg, F):
    """Action from a level 'depth' eV below the conduction edge to that edge."""
    z = 1 - 2 * depth / Eg
    return action(Eg, F) / pi * (np.arccos(z) - z * np.sqrt(1 - z**2))


def assisted_factor(T, V):
    """Thermal average of escape: over the edge plus climb-then-tunnel."""
    Eg, F = gap(T), field(T, V)
    y = np.linspace(0, Eg / 2, 20001)
    expo = -(Eg / 2 - y) / (kB * T) - leg_action(y, Eg, F)
    below = np.trapezoid(np.exp(expo), y) if hasattr(np, "trapezoid") \
        else np.trapz(np.exp(expo), y)
    return np.exp(-Eg / (2 * kB * T)) + below / (kB * T)


def two_step(e_n, e_p):
    return e_n * e_p / (e_n + e_p)


def tunnel_step(T, V):
    return ATTEMPT * np.exp(-action(gap(T), field(T, V)) / 2)


def surface_rate(T, V, escape, tunnel):
    """All surface states: given thermal escape factor and tunnelling rate."""
    e_n = CAPTURE * band_density(M_E, T) * escape + tunnel
    e_p = CAPTURE * band_density(M_HH, T) * escape + tunnel
    return N_STATES * two_step(e_n, e_p)


def bare_thermal(T, V):
    return surface_rate(T, V, np.exp(-gap(T) / (2 * kB * T)), 0.0)


def assisted(T, V):
    return surface_rate(T, V, assisted_factor(T, V), 0.0)


def surface_tunnel(T, V):
    return N_STATES * tunnel_step(T, V) / 2


def total_rate(T, V):
    return surface_rate(T, V, assisted_factor(T, V), tunnel_step(T, V)) \
        + band_rate(T, V)


def activation(rate, T, V):
    """Apparent activation energy in eV by central difference."""
    h = 1e-3 * T
    return kB * T**2 * np.log(rate(T + h, V) / rate(T - h, V)) / (2 * h)


# --- Test: interband probability from the time-dependent two-band problem
def evolved_probability(delta, transverse, sweep, t_end=40.0):
    def hamiltonian(t):
        off = delta - 1j * transverse
        return np.array([[sweep * t, off], [np.conj(off), -sweep * t]])
    start = np.linalg.eigh(hamiltonian(-t_end))[1][:, 0].astype(complex)
    run = solve_ivp(lambda t, c: -1j * (hamiltonian(t) @ c), (-t_end, t_end),
                    start, method="DOP853", rtol=1e-9, atol=1e-11)
    upper = np.linalg.eigh(hamiltonian(t_end))[1][:, 1]
    return abs(np.vdot(upper, run.y[:, -1]))**2


lz_rows = []
for delta, transverse in ((0.8, 0.5), (1.3, 0.4)):
    numeric = evolved_probability(delta, transverse, 1.0)
    formula = np.exp(-pi * (delta**2 + transverse**2))
    assert abs(numeric / formula - 1) < 5e-3      # finite evolution time
    lz_rows.append((numeric, formula))

# --- Test: band curvature gives the reduced mass
Eg300, F300 = gap(300.0), field(300.0, BIAS)
k_small = 0.01 * kappa_mid(Eg300)
hvk = hbar * velocity(Eg300) * k_small / q
levels = np.linalg.eigvalsh([[hvk, Eg300 / 2], [Eg300 / 2, -hvk]])
curvature = (levels[1] - levels[0] - Eg300) * q
assert abs(curvature * 2 * M_R / (hbar * k_small)**2 - 1) < 1e-3

# --- Test: actions by quadrature of the decay constant across the gap
hv = hbar * velocity(Eg300) / q                   # eV m


def numeric_action(k_perp, lower=None):
    half = np.sqrt((Eg300 / 2)**2 + (hv * k_perp)**2)
    low = -half if lower is None else lower
    decay = lambda e: np.sqrt(max(half**2 - e**2, 0.0)) / hv
    return 2 * quad(decay, low, half)[0] / F300


S300 = action(Eg300, F300)
assert abs(numeric_action(0.0) / S300 - 1) < 1e-6
assert abs(numeric_action(0.0, 0.0) / (S300 / 2) - 1) < 1e-6
leg_numeric = numeric_action(0.0, Eg300 / 2 - 0.1)
assert abs(leg_numeric / leg_action(0.1, Eg300, F300) - 1) < 1e-6

# --- Test: band-to-band current from explicit momentum and energy sums
k_grid = np.linspace(0, np.sqrt(40 * F300 / (pi * hv)), 401)
prob = np.exp([-numeric_action(k) for k in k_grid])
k_sum = simpson(k_grid * prob, x=k_grid) / (2 * pi)
fermi = lambda e: 0.5 * (1 - np.tanh(e / (2 * kB * 300.0)))
window_sum = quad(lambda e: fermi(e - BIAS) - fermi(e), 0, BIAS,
                  points=[0.3, BIAS - 0.3], limit=200)[0]
explicit = AREA * 2 * k_sum * window_sum * q / (2 * pi * hbar)
assert abs(explicit / band_rate(300.0, BIAS) - 1) < 1e-3

# --- Test: electron density with the Fermi level at midgap
eta = Eg300 / (2 * kB * 300.0)
k_th = np.sqrt(2 * M_E * m0 * kB * q * 300.0) / hbar
integral = quad(lambda u: u**2 / (np.exp(u**2) + np.exp(-eta)), 0, 8)[0]
density = 1e-6 * k_th**3 / pi**2 * np.exp(-eta) * integral
assert abs(density / (band_density(M_E, 300.0) * np.exp(-eta)) - 1) < 1e-4

# --- Test: stationary flow through a state from its rate equations
for e_n, e_p in ((3.0, 0.7), (1.0, 1e-6)):
    system = np.array([[-e_p, e_n], [1.0, 1.0]])  # balance, normalisation
    occupation = np.linalg.solve(system, [0.0, 1.0])[1]
    assert abs(e_n * occupation / two_step(e_n, e_p) - 1) < 1e-9

# --- Test: low-temperature limit of the climb-then-tunnel factor
T_cold = 5.0
Eg_c, F_c = gap(T_cold), field(T_cold, BIAS)
T_ladder = F_c / (2 * kappa_mid(Eg_c) * kB)
limit = np.exp(-action(Eg_c, F_c) / 2) / (1 - T_cold / T_ladder)
assert abs(assisted_factor(T_cold, BIAS) / limit - 1) < 1e-2

# --- Test: activation energies against finite differences
T_a = 150.0
Eg_a, slope = gap(T_a), gap_slope(T_a)
S_a = action(Eg_a, field(T_a, BIAS))
Ea_thermal = (Eg_a - T_a * slope) / 2 + 1.5 * kB * T_a
dS = S_a * (1.5 / Eg_a - 1 / (BIAS + Eg_a)) * slope
Ea_surface = -kB * T_a**2 * dS / 2
window_a = BIAS - 2 * kB * T_a * np.log(2)
Ea_band = kB * T_a**2 * (-dS + slope * (1 / (BIAS + Eg_a) - 0.5 / Eg_a)
                        - 2 * kB * np.log(2) / window_a)
for rate, value in ((bare_thermal, Ea_thermal), (surface_tunnel, Ea_surface),
                    (band_rate, Ea_band)):
    assert abs(activation(rate, T_a, BIAS) / value - 1) < 1e-3

# --- Test: the floor exists at 5 V and is out of reach at 1 V
floor = total_rate(4.0, BIAS)
assert 0.9 < floor / total_rate(20.0, BIAS) < 1.01
assert bare_thermal(20.0, BIAS) / bare_thermal(300.0, BIAS) < 1e-80
assert activation(total_rate, 20.0, BIAS) < 1e-3
wait_1V = 1 / total_rate(4.0, 1.0)
assert wait_1V > 1e10
T_cross = brentq(lambda T: np.log(assisted(T, BIAS)
                                  / surface_tunnel(T, BIAS)), 60, 300)

# --- Sizes of neglected effects, for the numbers of the example
Eg4, F4 = gap(4.0), field(4.0, BIAS)
S4 = action(Eg4, F4)
donors = 2e24                                     # m^-3
filling = hbar**2 * (3 * pi**2 * donors)**(2 / 3) / (2 * M_E * m0 * q)
gain_degenerate = np.exp(S4 / 2 * (1 - F4 / (F4 + filling / WIDTH)))
gain_edge = np.exp(S4 / 2 * (1 - 1 / 1.1))
loss_mass = np.exp(-S4 / 2 * (np.sqrt(1.1) - 1))
asym = hbar**2 * (1 / M_E - 1 / M_LH) / (4 * m0 * q)
hv4 = hbar * velocity(Eg4) / q


def skew_decay(e):
    room = (Eg4 / 2)**2 - e**2
    b = hv4**2 + 2 * e * asym
    return np.sqrt(2 * room / (b + np.sqrt(b**2 + 4 * asym**2 * room)))


S_skew = 2 * quad(skew_decay, -Eg4 / 2, Eg4 / 2)[0] / F4
m_r_heavy = m0 / (1 / M_E + 1 / M_HH)
heavy_share = np.exp(-S4 * (np.sqrt(m_r_heavy / M_R) - 1))
transverse_meV = 1e3 * hv4 * F4 / (pi * Eg4)


def ionization(V):                                # rough coefficients
    return 2e8 * np.exp(-1.1e8 / field(300.0, V)) * WIDTH


ni2 = band_density(M_E, 300.0) * band_density(M_HH, 300.0) \
    * np.exp(-Eg300 / (kB * 300.0))
diffusion = ni2 / 2e18 * np.sqrt(100 / 1e-9) * AREA * 1e4
kT_scene = kB * 300.0
photon_sum = quad(lambda x: x**2 / np.expm1(x), Eg4 / kT_scene, 100,
                  epsabs=0)[0]
background = AREA * 2 * pi * (kT_scene * q)**3 * photon_sum \
    / (const.h**3 * const.c**2)

print(f"gap at 300 K, 4 K: {Eg300:.4f}, {Eg4:.4f} eV")
print(f"masses e, light hole, heavy hole: {M_E}, {M_LH}, {M_HH} m0")
print(f"reduced mass: {M_R / m0:.5f} m0")
print(f"gap law: Eg0 {GAP0} eV, a {VARSHNI_A} eV/K, b {VARSHNI_B} K")
print(f"depleted width {WIDTH * 1e9:.0f} nm, diameter {DIAMETER * 1e6:.0f} um")
print(f"surface states: {STATE_DENSITY:.0e} cm^-2, number {N_STATES:.0f}")
print(f"capture coefficient {CAPTURE:.0e} cm^3/s, attempt {ATTEMPT:.0e} 1/s")
print(f"qF/(hbar kappa0) at 5 V, 4 K: "
      f"{q * F4 / (hbar * kappa_mid(Eg4)):.2e} 1/s")
print(f"Nc, Nv at 300 K: {band_density(M_E, 300.0):.2e}, "
      f"{band_density(M_HH, 300.0):.2e} cm^-3")
for numeric, formula in lz_rows:
    print(f"two-band probability: evolved {numeric:.5e}, formula {formula:.5e}")
print(f"band-to-band, 300 K, 5 V: sum {explicit:.4e}, "
      f"formula {band_rate(300.0, BIAS):.4e} e/s")
print(f"field at 5 V, 300 K and 4 K: {F300 / 1e8:.4f}, {F4 / 1e8:.4f} MV/cm")
print(f"action S at 5 V, 300 K and 4 K: {S300:.2f}, {S4:.2f}")
print(f"tunnel length Eg/(qF) at 4 K: {Eg4 / F4 * 1e9:.1f} nm")
print(f"tunnelling step w, 300 K and 4 K: {tunnel_step(300.0, BIAS):.3g}, "
      f"{tunnel_step(4.0, BIAS):.3g} 1/s")
print(f"ladder temperature T0 at 5 V: {T_ladder:.1f} K")
print("5 V, rates in e/s; Ea = apparent activation energy of total, meV")
print("T(K)  thermal  assisted  surf.tunnel  band-band  total  Ea")
for T in (300.0, 250.0, 200.0, 150.0, 100.0, 77.0, 20.0):
    print(f"{T:.0f}  {bare_thermal(T, BIAS):.2e}  {assisted(T, BIAS):.2e}  "
          f"{surface_tunnel(T, BIAS):.2e}  {band_rate(T, BIAS):.2e}  "
          f"{total_rate(T, BIAS):.2e}  "
          f"{1e3 * activation(total_rate, T, BIAS):.3g}")
print(f"crossover, assisted = surface tunnelling: {T_cross:.1f} K")
print(f"Ea at 150 K: thermal {1e3 * Ea_thermal:.1f}, surface tunnelling "
      f"{1e3 * Ea_surface:.2f}, band-band {1e3 * Ea_band:.2f} meV")
print(f"total at 300 K: {total_rate(300.0, BIAS) * q:.3e} A")
print(f"floor at 4 K: {floor:.4g} e/s = {floor * q:.3e} A")
print(f"floor ratio 4 K / 20 K: {floor / total_rate(20.0, BIAS):.4f}")
print("floor at 4 K against bias; N_eq = states matching band-band part")
print("V(V)  F(MV/cm)  S  surface(e/s)  band-band(e/s)  N_eq")
for V in (1.0, 3.0, 5.0, 7.0, 9.0):
    F = field(4.0, V)
    print(f"{V:.0f}  {F / 1e8:.4f}  {action(Eg4, F):.1f}  "
          f"{surface_tunnel(4.0, V):.2e}  {band_rate(4.0, V):.2e}  "
          f"{2 * band_rate(4.0, V) / tunnel_step(4.0, V):.2e}")
print(f"mean wait per electron at 1 V, 4 K: {wait_1V:.1e} s")
print(f"band-band floor at 9 V, 4 K: {band_rate(4.0, 9.0) * q:.2e} A")
print("neglected effects (5 V, 4 K unless said):")
print(f"ionizations per crossing, 300 K, 5 V and 9 V: "
      f"{ionization(5.0):.4f}, {ionization(9.0):.3f}")
print(f"contact filling at 2e18 cm^-3, parabolic band: {filling:.3f} eV, "
      f"surface floor x {gain_degenerate:.2f}")
print(f"edge field +10 %: surface floor x {gain_edge:.1f}")
print(f"reduced mass +10 %: surface floor x {loss_mass:.2f}")
print(f"mass asymmetry: legs from midgap become unequal, their sum S changes by {100 * (S_skew / S4 - 1):.3f} %")
print(f"heavy-hole factor in band-band part: {heavy_share:.1e}")
print(f"states too near contacts: {100 * Eg4 / (BIAS + Eg4):.1f} %")
print(f"mean transverse energy at each band edge: {transverse_meV:.2f} meV")
print(f"diffusion current at 300 K: {diffusion:.2e} e/s")
print(f"300 K background light above the gap, full hemisphere: {background:.2e} e/s")
print("all tests passed")
```

Printed output:

```
gap at 300 K, 4 K: 0.7410, 0.8100 eV
masses e, light hole, heavy hole: 0.041, 0.052, 0.46 m0
reduced mass: 0.02292 m0
gap law: Eg0 0.81 eV, a 0.00046 eV/K, b 300.0 K
depleted width 500 nm, diameter 50 um
surface states: 1e+09 cm^-2, number 785
capture coefficient 1e-07 cm^3/s, attempt 1e+13 1/s
qF/(hbar kappa0) at 5 V, 4 K: 3.58e+13 1/s
Nc, Nv at 300 K: 2.08e+17, 7.83e+18 cm^-3
two-band probability: evolved 6.10551e-02, formula 6.10527e-02
two-band probability: evolved 2.99167e-03, formula 2.99160e-03
band-to-band, 300 K, 5 V: sum 2.8538e+00, formula 2.8538e+00 e/s
field at 5 V, 300 K and 4 K: 0.1148, 0.1162 MV/cm
action S at 5 V, 300 K and 4 K: 47.86, 54.05
tunnel length Eg/(qF) at 4 K: 69.7 nm
tunnelling step w, 300 K and 4 K: 404, 18.3 1/s
ladder temperature T0 at 5 V: 136.6 K
5 V, rates in e/s; Ea = apparent activation energy of total, meV
T(K)  thermal  assisted  surf.tunnel  band-band  total  Ea
300  9.51e+06  7.88e+07  1.59e+05  2.85e+00  7.91e+07  377
250  2.79e+05  4.73e+06  7.55e+04  6.41e-01  4.87e+06  341
200  1.57e+03  1.09e+05  3.78e+04  1.60e-01  1.80e+05  200
150  3.39e-01  1.05e+03  2.03e+04  4.60e-02  2.76e+04  50.9
100  2.32e-08  3.43e+01  1.21e+04  1.62e-02  1.24e+04  8.74
77  1.11e-14  1.20e+01  9.98e+03  1.10e-02  1.01e+04  4.11
20  2.85e-91  6.04e-01  7.38e+03  6.01e-03  7.39e+03  0.0895
crossover, assisted = surface tunnelling: 186.1 K
Ea at 150 K: thermal 432.1, surface tunnelling 22.32, band-band 44.82 meV
total at 300 K: 1.267e-11 A
floor at 4 K: 7198 e/s = 1.153e-15 A
floor ratio 4 K / 20 K: 0.9746
floor at 4 K against bias; N_eq = states matching band-band part
V(V)  F(MV/cm)  S  surface(e/s)  band-band(e/s)  N_eq
1  0.0362  173.5  8.30e-23  4.73e-56  4.48e-31
3  0.0762  82.4  4.97e-03  1.07e-15  1.69e-10
5  0.1162  54.1  7.20e+03  5.72e-03  6.24e-04
7  0.1562  40.2  7.29e+06  1.10e+04  1.19e+00
9  0.1962  32.0  4.39e+08  6.48e+07  1.16e+02
mean wait per electron at 1 V, 4 K: 1.2e+22 s
band-band floor at 9 V, 4 K: 1.04e-11 A
neglected effects (5 V, 4 K unless said):
ionizations per crossing, 300 K, 5 V and 9 V: 0.0069, 0.353
contact filling at 2e18 cm^-3, parabolic band: 0.141 eV, surface floor x 1.90
edge field +10 %: surface floor x 11.7
reduced mass +10 %: surface floor x 0.27
mass asymmetry: legs from midgap become unequal, their sum S changes by 0.000 %
heavy-hole factor in band-band part: 2.5e-07
states too near contacts: 13.9 %
mean transverse energy at each band edge: 3.75 meV
diffusion current at 300 K: 1.80e+06 e/s
300 K background light above the gap, full hemisphere: 8.67e+02 e/s
all tests passed
```
